# Critical Cu6Sn5 thickness for Cu3Sn growth in the Gösele–Tu model: a numerical check

```python
"""Result under test: in the stack Cu / Cu3Sn / Cu6Sn5 / Sn a thin Cu3Sn seed
grows only if the Cu6Sn5 thickness exceeds
    x_c = D2*(dC2/(k1*dC1) - 1/k2).
Index 1 = Cu3Sn, index 2 = Cu6Sn5.
D: diffusivity (nm^2/s); dC: equilibrium Cu concentration drop (nm^-3);
k: effective reaction constant (nm/s), two equal interfaces in series;
r: Cu atoms per Sn atom; om: volume per Sn atom (nm^3);
J: Cu flux relative to the Sn atoms (nm^-2 s^-1); L = D/k; G = D*dC.
All material values are rounded model inputs, roughly those of solder at 423 K.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import e as q_e, k as k_B

r1, r2 = 3.0, 1.2
om1, om2, om_sn, om_cu = 0.058, 0.039, 0.027, 0.0118
D1, D2, dC1, dC2, k1, k2 = 250.0, 500.0, 0.3, 0.3, 1.0, 10.0
T_ref, hour = 423.0, 3600.0
L1, L2, G1, G2 = D1/k1, D2/k2, D1*dC1, D2*dC2
j1, j2 = k1*dC1, k2*dC2
rho = j2/j1
slope = G2/G1


def critical_thickness(D_2, k_1, k_2):
    return D_2*(dC2/(k_1*dC1) - 1/k_2)


def time_to_thickness(x):
    return r2/(om2*j2)*(x + x*x/(2*L2))


x_c = critical_thickness(D2, k1, k2)
x_shrink = r1/r2*(x_c + L2) - L2
t_c = r2*L2*(rho**2 - 1)/(2*om2*j2)
h_c = x_c*om_sn/om2


def discrete_flux(x, D, drop, k_eff, n=12):
    """Steady flux from nodal balances, with both interface reactions."""
    k_side, g = 2*k_eff, D*n/x
    A, b = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    for i in range(n):
        A[i, i] += g
        A[i + 1, i + 1] += g
        A[i, i + 1] -= g
        A[i + 1, i] -= g
    A[0, 0] += k_side
    A[n, n] += k_side
    b[0] = k_side*drop
    return k_side*np.linalg.solve(A, b)[-1]


for x in (3.0, 80.0, 900.0):
    assert abs(discrete_flux(x, D1, dC1, k1)/(G1/(x + L1)) - 1) < 1e-8
    assert abs(discrete_flux(x, D2, dC2, k2)/(G2/(x + L2)) - 1) < 1e-8

# Laboratory-frame balances: v = interface velocities, u = Sn velocities.
v0, v1, v2, u1, u2, u3, J1s, J2s = sp.symbols("v0 v1 v2 u1 u2 u3 J1 J2")
R1, R2, O1, O2, OS, OC = sp.symbols("R1 R2 O1 O2 OS OC", positive=True)
balances = [
    v0 - u1,
    v0/OC + J1s,
    (v1 - u1)/O1 - (v1 - u2)/O2,
    R1/O1*(u1 - v1) + J1s - R2/O2*(u2 - v1) - J2s,
    (v2 - u2)/O2 - (v2 - u3)/OS,
    R2/O2*(u2 - v2) + J2s,
]
sol = sp.solve(balances, [v0, v1, v2, u1, u2, u3], dict=True)[0]
lab_rates = [sp.simplify((a - b).subs(sol))
             for a, b in ((v1, v0), (v2, v1), (v2, u3))]
conversion = (J1s - J2s)/(R1 - R2)
derived = [O1*conversion, O2*(J2s/R2 - conversion), OS*J2s/R2]
assert all(sp.simplify(a - b) == 0 for a, b in zip(lab_rates, derived))
values = {R1: r1, R2: r2, O1: om1, O2: om2, OS: om_sn, OC: om_cu}
rates = sp.lambdify((J1s, J2s), [f.subs(values) for f in lab_rates], "math")


def discrete_rates(x1, x2):
    return rates(discrete_flux(x1, D1, dC1, k1),
                 discrete_flux(x2, D2, dC2, k2))


# Zero growth rates, found from the discrete fluxes and laboratory balances.
for seed in (0.01, 50.0):
    root = brentq(lambda x: discrete_rates(seed, x)[0], 10, 5000)
    assert abs(root - x_c - slope*seed) < 1e-4
root = brentq(lambda x: discrete_rates(0.001, x)[1], 10, 9000)
assert abs(root - x_shrink) < 0.02  # finite test seed shifts root by 0.005 nm
# A fast Cu3Sn reaction removes the threshold.
assert critical_thickness(D2, 20.0, k2) < 0
assert discrete_flux(0.01, D1, dC1, 20.0) > discrete_flux(0.01, D2, dC2, k2)


def growth(t, y):
    return rates(G1/(y[0] + L1), G2/(y[1] + L2))


def integrate(rhs, t_span, y0, event=None, **options):
    if event is not None:
        event.terminal = True
    result = solve_ivp(rhs, t_span, y0, method="LSODA", events=event,
                       rtol=1e-9, atol=1e-9, **options)
    assert result.success
    return result


def seed_gone(t, y):
    return y[0]


below = integrate(growth, (0, 1e4), [2.0, 300.0, 0.0], seed_gone)
above = integrate(growth, (0, 1e4), [2.0, 600.0, 0.0], seed_gone)
assert below.status == 1 and above.status == 0 and above.y[0, -1] > 2


# Cu6Sn5 alone: the same Cu flux enters and leaves the absent Cu3Sn.
def single_growth(t, y):
    J = G2/(y[0] + L2)
    return [rates(J, J)[1]]


def flux_match(t, y):
    return G2/(y[0] + L2) - j1


alone = integrate(single_growth, (0, 1e7), [0.0], flux_match)
assert abs(alone.t[-1]/t_c - 1) < 1e-5
assert abs(alone.y[0, -1]/x_c - 1) < 1e-5

# Growth after the threshold, with enough Sn.
times = np.array([t_c, 30*hour, 100*hour, 300*hour, 1000*hour])
start = [0.0, x_c, h_c]
later = integrate(growth, (t_c, times[-1]), start, t_eval=times)
assert np.all(np.diff(later.y[0]) > 0)


def changeover(t, y):
    return y[0] - L1


change = integrate(growth, (t_c, 1e9), start, changeover)
assert change.status == 1
ratio_roots = np.roots([om1*G1, om2*G1 - om1*G2, -r1/r2*om2*G2])
late_ratio = max(ratio_roots.real)
assert min(ratio_roots.real) < 0 < late_ratio
late = integrate(growth, (t_c, 1e13), start)
assert abs(late.y[1, -1]/late.y[0, -1]/late_ratio - 1) < 2e-3


# A thick reflowed Cu6Sn5 layer shrinks before it grows.
def turning(t, y):
    return growth(t, y)[1]


x_reflow = 2000.0
reflow = integrate(growth, (0, 1e8), [0.0, x_reflow, 0.0], turning)
assert reflow.status == 1 and reflow.y[1, -1] < x_reflow
assert abs(reflow.y[1, -1] + L2
           - r1/r2*slope*(reflow.y[0, -1] + L1)) < 0.01

# A thin Sn film: Sn runs out first, then Cu3Sn consumes Cu6Sn5.
h_film = 200.0
x2_film = h_film*om2/om_sn
x1_film = h_film*om1/om_sn
t_film = time_to_thickness(x2_film)
assert x2_film < x_c


def without_sn(t, y):
    return rates(G1/(y[0] + L1), 0.0)


def cu6sn5_gone(t, y):
    return y[1]


convert = integrate(without_sn, (0, 1e8), [0.0, x2_film, 0.0], cu6sn5_gone)
t_convert = (r1 - r2)/(om1*j1)*(x1_film + x1_film**2/(2*L1))
assert abs(convert.y[0, -1]/x1_film - 1) < 1e-5
assert abs(convert.t[-1]/t_convert - 1) < 1e-5

# Full diffusion equation in a growing Cu6Sn5 layer, scaled coordinate z.
cells = 40
dz = 1/cells
c_mean = r2/om2
c_left, c_right = c_mean + dC2/2, c_mean - dC2/2
z_face = np.arange(1, cells)*dz


def moving_boundary(t, y):
    c, x = y[:-1], y[-1]
    contact = 1/(2*k2) + x*dz/(2*D2)
    J_in = (c_left - c[0])/contact
    J_out = (c[-1] - c_right)/contact
    speed = J_out/(c_right + J_out/(2*k2))
    inner = -D2*np.diff(c)/(x*dz) - z_face*speed*(c[1:] + c[:-1])/2
    flux = np.concatenate(([J_in], inner, [0.0]))
    return np.append(-np.diff(flux)/(x*dz) - c*speed/x, speed)


def reaches_threshold(t, y):
    return y[-1] - x_c


reaches_threshold.terminal = True
pde = solve_ivp(moving_boundary, (0, 1e6),
                np.append(np.full(cells, c_mean), 1.0), method="BDF",
                events=reaches_threshold, rtol=1e-7, atol=1e-8)
assert pde.status == 1
t_pde = pde.t[-1] + time_to_thickness(1.0)
storage_error = t_pde/t_c - 1
assert abs(storage_error) < 0.02  # neglected storage is of order dC2/c_mean

# Sizes of neglected effects, from rough inputs.
form1, form2 = 0.08, 0.07           # formation energy, eV per atom
gain = 20*form1 - 11*form2          # 9 Cu + Cu6Sn5 -> 5 Cu3Sn, eV
mu_direct = 11*form2/6              # Cu potential drop, Cu against Cu6Sn5
mu_drop = mu_direct - gain/9        # same drop with Cu3Sn present
drive_factor = mu_direct/mu_drop
stress, gamma = 100e6, 0.3          # Pa, J/m^2
stress_energy = stress*om_cu*1e-27/q_e
radius = 2*gamma/(gain*q_e/(5*om1*1e-27))*1e9
current, resistivity, z_eff = 1e4, 2e-7, 10.0   # A/cm^2, ohm m, charges
em_energy = z_eff*resistivity*current*1e4*x_c*1e-9
scallop = 0.5
solubility, h_solder = 1e-4, 20000.0
dissolved = solubility*h_solder/om_sn/(r2*x_c/om2)
E_diff, E_k1, E_k2 = 0.6, 0.9, 0.6


def at_temperature(T):
    def factor(E):
        return np.exp(-E*q_e/k_B*(1/T - 1/T_ref))
    D, ka, kb = D2*factor(E_diff), k1*factor(E_k1), k2*factor(E_k2)
    x = critical_thickness(D, ka, kb)
    return x, r2/(om2*kb*dC2)*(x + x*x*kb/(2*D))


print(f"temperature {T_ref:.0f} K; Cu per Sn r1 {r1:.1f}, r2 {r2:.1f}")
print(f"volume per Sn: Cu3Sn {om1}, Cu6Sn5 {om2}, Sn {om_sn} nm^3")
print(f"volume per Cu in copper {om_cu} nm^3")
print(f"D1 {D1:.0f}, D2 {D2:.0f} nm^2/s")
print(f"dC1 {dC1}, dC2 {dC2} nm^-3; mean Cu in Cu6Sn5 {c_mean:.2f} nm^-3")
print(f"k1 {k1:.1f}, k2 {k2:.1f} nm/s; each interface {2*k1:.1f}, {2*k2:.1f}")
print(f"L1 {L1:.0f}, L2 {L2:.0f} nm")
print(f"G1 {G1:.0f}, G2 {G2:.0f} nm^-1 s^-1")
print(f"j1 {j1:.2f}, j2 {j2:.2f} nm^-2 s^-1; rho {rho:.1f}")
print(f"critical Cu6Sn5 thickness x_c {x_c:.1f} nm = {x_c/1000:.3f} um")
print(f"diffusion share of resistance at x_c {x_c/(x_c+L2):.3f}")
print(f"seed-line slope s {slope:.2f}; threshold, 50 nm seed "
      f"{x_c+50*slope:.1f} nm")
print(f"initial Cu6Sn5 shrinkage above {x_shrink:.1f} nm")
print(f"incubation time {t_c:.0f} s = {t_c/hour:.2f} h")
print(f"critical Sn film {h_c:.1f} nm")
print(f"2 nm seed at x2 = 300 nm vanishes after {below.t[-1]:.0f} s")
print(f"2 nm seed at x2 = 600 nm is {above.y[0,-1]:.1f} nm after 10000 s")
for i in range(1, len(times)):
    print(f"at {times[i]/hour:.0f} h: Cu3Sn {later.y[0,i]:.0f}, Cu6Sn5 "
          f"{later.y[1,i]:.0f}, Sn used {later.y[2,i]:.0f} nm")
print(f"Cu3Sn reaches L1 at {change.t[-1]/hour:.1f} h")
print(f"late ratio Cu6Sn5/Cu3Sn {late_ratio:.3f}")
print(f"reflowed Cu6Sn5 start {x_reflow:.0f}, minimum "
      f"{reflow.y[1,-1]:.0f} nm")
print(f"minimum at {reflow.t[-1]/hour:.2f} h, Cu3Sn "
      f"{reflow.y[0,-1]:.0f} nm")
print(f"Sn film {h_film:.0f} nm: Cu6Sn5 {x2_film:.1f} nm at "
      f"{t_film/hour:.2f} h")
print(f"then all Cu3Sn, {x1_film:.1f} nm, after further "
      f"{t_convert/hour:.2f} h")
print(f"moving-boundary incubation {t_pde/hour:.3f} h, change "
      f"{100*storage_error:.2f} %")
print(f"rough formation energies: Cu3Sn {form1}, Cu6Sn5 {form2} eV/atom")
print(f"energy gain per 5 Cu3Sn {gain:.2f} eV")
print(f"Cu potential drop in Cu6Sn5: {mu_drop:.4f} eV with Cu3Sn")
print(f"without Cu3Sn {mu_direct:.4f} eV, factor {drive_factor:.2f}")
print(f"incubation if flux rises by that factor {t_c/drive_factor/hour:.2f} h")
print(f"stress {stress/1e6:.0f} MPa: {1000*stress_energy:.2f} meV per Cu, "
      f"{100*stress_energy/mu_drop:.0f} % of drop")
print(f"interface energy {gamma} J/m^2: nucleus radius {radius:.2f} nm")
print(f"current {current:.0f} A/cm^2, resistivity {resistivity*1e8:.0f} "
      f"uohm cm, charge {z_eff:.0f}")
print(f"electromigration energy {em_energy*1000:.3f} meV, "
      f"{100*em_energy/mu_drop:.2f} % of drop")
print(f"scallops +-{100*scallop:.0f} %: mean at first growth "
      f"{x_c/(1+scallop):.0f} nm")
print(f"mean thickness when valleys pass {x_c/(1-scallop):.0f} nm")
print(f"Cu solubility {100*solubility:.2f} at% in {h_solder/1000:.0f} um Sn: "
      f"{100*dissolved:.2f} % of Cu in layer")
print(f"x_c if coarser grains halve D2 "
      f"{critical_thickness(D2/2,k1,k2*1.0):.0f} nm")
print(f"assumed activation energies: D2 {E_diff}, k1 {E_k1}, k2 {E_k2} eV")
for T in (373.0, 333.0):
    x_T, t_T = at_temperature(T)
    print(f"at {T:.0f} K: x_c {x_T:.0f} nm, incubation {t_T/hour:.0f} h "
          f"= {t_T/(24*hour):.1f} days")
print("tests ok")
```

Running it gives:

```
temperature 423 K; Cu per Sn r1 3.0, r2 1.2
volume per Sn: Cu3Sn 0.058, Cu6Sn5 0.039, Sn 0.027 nm^3
volume per Cu in copper 0.0118 nm^3
D1 250, D2 500 nm^2/s
dC1 0.3, dC2 0.3 nm^-3; mean Cu in Cu6Sn5 30.77 nm^-3
k1 1.0, k2 10.0 nm/s; each interface 2.0, 20.0
L1 250, L2 50 nm
G1 75, G2 150 nm^-1 s^-1
j1 0.30, j2 3.00 nm^-2 s^-1; rho 10.0
critical Cu6Sn5 thickness x_c 450.0 nm = 0.450 um
diffusion share of resistance at x_c 0.900
seed-line slope s 2.00; threshold, 50 nm seed 550.0 nm
initial Cu6Sn5 shrinkage above 1200.0 nm
incubation time 25385 s = 7.05 h
critical Sn film 311.5 nm
2 nm seed at x2 = 300 nm vanishes after 497 s
2 nm seed at x2 = 600 nm is 22.9 nm after 10000 s
at 30 h: Cu3Sn 121, Cu6Sn5 913, Sn used 689 nm
at 100 h: Cu3Sn 400, Cu6Sn5 1649, Sn used 1328 nm
at 300 h: Cu3Sn 863, Cu6Sn5 2860, Sn used 2382 nm
at 1000 h: Cu3Sn 1775, Cu6Sn5 5243, Sn used 4456 nm
Cu3Sn reaches L1 at 57.7 h
late ratio Cu6Sn5/Cu3Sn 2.614
reflowed Cu6Sn5 start 2000, minimum 1971 nm
minimum at 8.68 h, Cu3Sn 154 nm
Sn film 200 nm: Cu6Sn5 288.9 nm at 3.20 h
then all Cu3Sn, 429.6 nm, after further 22.95 h
moving-boundary incubation 7.041 h, change -0.15 %
rough formation energies: Cu3Sn 0.08, Cu6Sn5 0.07 eV/atom
energy gain per 5 Cu3Sn 0.83 eV
Cu potential drop in Cu6Sn5: 0.0361 eV with Cu3Sn
without Cu3Sn 0.1283 eV, factor 3.55
incubation if flux rises by that factor 1.98 h
stress 100 MPa: 7.36 meV per Cu, 20 % of drop
interface energy 0.3 J/m^2: nucleus radius 1.31 nm
current 10000 A/cm^2, resistivity 20 uohm cm, charge 10
electromigration energy 0.090 meV, 0.25 % of drop
scallops +-50 %: mean at first growth 300 nm
mean thickness when valleys pass 900 nm
Cu solubility 0.01 at% in 20 um Sn: 0.53 % of Cu in layer
x_c if coarser grains halve D2 225 nm
assumed activation energies: D2 0.6, k1 0.9, k2 0.6 eV
at 373 K: x_c 1457 nm, incubation 587 h = 24.5 days
at 333 K: x_c 4574 nm, incubation 52084 h = 2170.2 days
tests ok
```
